# Ising Hyperfine Coupling of a Pure p-Type Heavy Hole: verification in Python

```python
"""Hyperfine coupling of a pure heavy hole to a nuclear spin.

Result under test: for p orbitals the contact coupling vanishes and
    h = (4/5) C <r^-3> sigma_z I_z,   C = (mu0/4pi) 2 muB mu_I / I,
for the pair |+-3/2> = -+(X +- iY)/sqrt2 with spin up/down.
L, S: orbital and spin angular momentum; n: unit vector from the nucleus;
N = L/r^3 + [3 n (n.S) - S]/r^3 + contact; I, mu_I: nuclear spin and moment.
The matrices come from angular quadrature of the operators themselves.
"""
import numpy as np
from scipy import constants as sc

# ---------- angular quadrature and orbitals ----------
u, wu = np.polynomial.legendre.leggauss(12)
phi = 2 * np.pi * np.arange(16) / 16
U, PH = np.meshgrid(u, phi, indexing="ij")
weight = np.repeat(wu, 16) * 2 * np.pi / 16
U, PH = U.ravel(), PH.ravel()
sin_t = np.sqrt(1 - U**2)
n = np.array([sin_t * np.cos(PH), sin_t * np.sin(PH), U])
x, y, z = n
one, zero = np.ones_like(x), np.zeros_like(x)


def normalised(values, gradients):
    values, gradients = np.array(values), np.array(gradients)
    norm = np.sqrt((weight * values**2).sum(axis=1))
    return values / norm[:, None], gradients / norm[:, None, None]


p_orb = normalised([x, y, z], [[one, zero, zero], [zero, one, zero],
                               [zero, zero, one]])
d_orb = normalised([y * z, z * x, x * y], [[zero, z, y], [z, zero, x],
                                           [y, x, zero]])


def angular_tensors(bra, ket):
    """Matrix elements of L = -i r x grad and of n_i n_j."""
    L_ket = np.array([-1j * np.cross(n.T, g.T).T for g in ket[1]])
    L = np.einsum("m,am,bkm->kab", weight, bra[0], L_ket)
    Q = np.einsum("m,am,im,jm,bm->ijab", weight, bra[0], n, n, ket[0],
                  optimize=True)
    return L, Q


S = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                    [[1, 0], [0, -1]]])


def coupling(L, Q, f_orb, f_iso, f_dip):
    """Vector operator f_orb L + f_iso S + f_dip n(n.S)."""
    return np.array([f_orb * np.kron(L[k], np.eye(2))
                     + f_iso * np.kron(np.eye(3), S[k])
                     + f_dip * sum(np.kron(Q[k, j], S[j]) for j in range(3))
                     for k in range(3)])


Lp, Qp = angular_tensors(p_orb, p_orb)
Ld, Qd = angular_tensors(d_orb, d_orb)
Lpd, Qpd = angular_tensors(p_orb, d_orb)
up, down = np.array([1, 0]), np.array([0, 1])
HH = np.array([np.kron(-np.array([1, 1j, 0]) / np.sqrt(2), up),
               np.kron(np.array([1, -1j, 0]) / np.sqrt(2), down)]).T


def project(ops, basis):
    return np.array([basis.conj().T @ o @ basis for o in ops])


# ---------- heavy-hole pair ----------
Np = coupling(Lp, Qp, 1, -1, 3)
orbital_part = project(coupling(Lp, Qp, 1, 0, 0), HH)
dipolar_part = project(coupling(Lp, Qp, 0, -1, 3), HH)
N_hh = project(Np, HH)
sigma_z = np.diag([1, -1])
assert np.allclose(N_hh[2], 0.8 * sigma_z, atol=1e-12)
assert np.allclose(orbital_part[2], sigma_z, atol=1e-12)
assert np.allclose(dipolar_part[2], -0.2 * sigma_z, atol=1e-12)
transverse_hh = np.abs(N_hh[:2]).max()
assert transverse_hh < 1e-12

# ---------- whole j = 3/2 quartet ----------
J = np.array([np.kron(Lp[k], np.eye(2)) + np.kron(np.eye(3), S[k])
              for k in range(3)])
LS = sum(np.kron(Lp[k], S[k]) for k in range(3))
ls_values, ls_vectors = np.linalg.eigh(LS)
assert np.allclose(ls_values, [-1, -1, .5, .5, .5, .5])
quartet = ls_vectors[:, 2:]
N4, J4 = project(Np, quartet), project(J, quartet)
assert np.allclose(N4, 8 / 15 * J4, atol=1e-12)
jz, jz_vec = np.linalg.eigh(J4[2])
light_pair = jz_vec[:, 1:3]
light_flip = np.abs(project(N4, light_pair)[0][0, 1])
assert abs(light_flip - 8 / 15) < 1e-12

# ---------- smeared nuclear dipole: contact limit for s and p ----------
t = np.linspace(np.log(1e-8), np.log(80), 6001)
r, dt = np.exp(t), t[1] - t[0]
s_density = 4 * np.exp(-2 * r) * r**2          # hydrogen 1s, a.u.
p_density = r**4 * np.exp(-r) / 24             # hydrogen 2p, a.u.
inv_r3_2p = (p_density * r**-3 * r).sum() * dt
assert abs(inv_r3_2p * 24 - 1) < 1e-6


def smeared_moments(density, eps):
    f = (r**2 + eps**2)**-1.5
    rf1 = -3 * r**2 * (r**2 + eps**2)**-2.5    # r f'(r)
    return [(density * g * r).sum() * dt for g in (f, 2 * f + rf1, -rf1)]


nz2_s = (weight * z**2).sum() / (4 * np.pi)
m_s = smeared_moments(s_density, 1e-4)
contact_s = m_s[1] + nz2_s * m_s[2]
contact_s_limit = 8 * np.pi / 3 * (1 / np.pi)  # |psi_1s(0)|^2 = 1/pi
assert abs(contact_s / contact_s_limit - 1) < 1e-3  # error is linear in eps
contact_p = []
for eps in (1e-2, 1e-3):
    m_p = smeared_moments(p_density, eps)
    contact_p.append((m_p[1] + m_p[2] / 3) / inv_r3_2p)
assert contact_p[1] < 1e-4 and contact_p[1] < contact_p[0] / 30
smeared_hh = project(coupling(Lp, Qp, *m_p), HH) / inv_r3_2p
assert abs(smeared_hh[2][0, 0].real - 0.8) < 1e-4
assert np.abs(smeared_hh[:2]).max() < 1e-10

# ---------- electron to hole, in Fock space of the p shell ----------
lower, parity = np.array([[0, 1], [0, 0]]), np.diag([1, -1])
c = []
for i in range(6):
    op = np.eye(1)
    for j in range(6):
        op = np.kron(op, parity if j < i else lower if j == i else np.eye(2))
    c.append(op)
full = np.zeros(64)
full[-1] = 1
reversal = np.kron(np.eye(3), np.array([[0, 1], [-1, 0]]))
hole_states = np.array([sum(reversal[i, b] * c[i] for i in range(6)) @ full
                        for b in range(6)]).T
for k in range(3):
    many = sum(Np[k][a, b] * c[a].T @ c[b]
               for a in range(6) for b in range(6))
    assert np.allclose(hole_states.T @ many @ hole_states, Np[k], atol=1e-12)

# ---------- d orbitals of the same tetrahedral symmetry ----------
N_d = project(coupling(Ld, Qd, 1, -1, 3), HH)
assert max(np.abs(Lpd).max(), np.abs(Qpd).max()) < 1e-12
assert np.allclose(N_d[2], -6 / 7 * sigma_z, atol=1e-12)
assert np.allclose(np.abs(N_d[:2, 0, 1]), 3 / 7, atol=1e-12)

# ---------- worked example: flat dot, round model parameters ----------
spin_I, moment = 1.5, 2.0            # nuclear spin; moment in nuclear magnetons
inv_r3, site_weight = 5.0, 0.5       # a0^-3; share of the hole on each site
a_lat, l_dot, height = 0.56, 8.0, 5.0    # nm
delta, mixing = 20.0, 2.0            # meV: HH-LH splitting, HH-LH mixing
E_gap, E_P, A_s = 1.5, 25.0, 45.0    # eV, eV, micro-eV (s-band contact)
d_weight, temperature = 0.10, 4.0    # share of d character; K
muB = sc.physical_constants["Bohr magneton"][0]
muN = sc.physical_constants["nuclear magneton"][0]
a0 = sc.physical_constants["Bohr radius"][0]
C_r3 = (sc.mu_0 / (4 * np.pi) * 2 * muB * moment * muN / spin_I
        * inv_r3 / a0**3 / sc.e * 1e6)                    # micro-eV
A_h = 2 * N_hh[2][0, 0].real * site_weight * C_r3
v0 = a_lat**3 / 4
max_split = 2 * A_h * spin_I
int_F4 = 1 / (2 * np.pi * l_dot**2) * 3 / (2 * height)
rms_split = A_h * np.sqrt(2 * v0 * int_F4 * spin_I * (spin_I + 1) / 3)
hbar = sc.hbar / sc.e * 1e15                              # micro-eV ns
T2 = np.sqrt(2) * hbar / rms_split

m_xy, m_z = int(4.2 * l_dot / (a_lat / 2)), int(height / a_lat) + 2
i, j, k = np.meshgrid(np.arange(-m_xy, m_xy + 1), np.arange(-m_xy, m_xy + 1),
                      np.arange(-m_z, m_z + 1), indexing="ij")
keep = (i + j + k) % 2 == 0
fcc = np.array([i[keep], j[keep], k[keep]]) * a_lat / 2
cell_prob = []
for shift in (0.0, a_lat / 4):
    X, Y, Z = fcc + shift
    F2 = (np.exp(-(X**2 + Y**2) / l_dot**2) / (np.pi * l_dot**2)
          * 2 / height * np.cos(np.pi * Z / height)**2)
    inside = np.abs(Z) < height / 2
    prob = v0 * F2[inside]
    assert abs(prob.sum() - 1) < 5e-3      # smooth envelope, discrete layers
    cell_prob.append(prob)
a_n = A_h * np.concatenate(cell_prob)
m_I = np.arange(-spin_I, spin_I + 1)
rms_lattice = np.sqrt((a_n**2).sum() * np.mean(m_I**2))
assert abs(rms_lattice / rms_split - 1) < 5e-3
phase = a_n * T2 / hbar
factor = sum(np.cos(m * phase) for m in m_I) / len(m_I)
coherence = np.exp(np.log(factor).sum())
assert abs(coherence - np.exp(-1)) < 5e-3
n_eff = 2 / (v0 * int_F4)

# ---------- sizes of neglected effects ----------
H4 = (-delta / 2 * (J4[2] @ J4[2] - 1.25 * np.eye(4))
      + mixing / np.sqrt(3) * (J4[0] @ J4[0] - J4[1] @ J4[1]))
levels, vectors = np.linalg.eigh(H4)
N_mix = project(N4, vectors[:, :2])
factors = np.array([np.sqrt(np.trace(o @ o).real / 2) for o in N_mix])
beta = -mixing / (delta / 2 + np.sqrt(delta**2 / 4 + mixing**2))
expected = 8 / 15 / (1 + beta**2) * np.array(
    [abs(np.sqrt(3) * beta + beta**2), abs(np.sqrt(3) * beta - beta**2),
     1.5 - beta**2 / 2])
assert np.allclose(factors, expected, atol=1e-10)
kT = sc.k * temperature / sc.e * 1e3                      # meV
light_thermal = np.exp(-(levels[2] - levels[0]) / kT)

N_pd = (1 - d_weight) * N_hh + d_weight * N_d
d_long, d_trans = N_pd[2][0, 0].real, abs(N_pd[0][0, 1])

grid = np.linspace(-8 * l_dot, 8 * l_dot, 8001)
g1 = np.exp(-grid**2 / (2 * l_dot**2))
k2 = 2 * (np.gradient(g1, grid)**2).sum() / (g1**2).sum()  # kx^2 + ky^2
assert abs(k2 * l_dot**2 - 1) < 1e-3
kin = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18 * k2        # eV
kane = np.sqrt(E_P * kin / 2)
s_weight = np.linalg.eigh(np.array([[E_gap, kane], [kane, 0]]))[1][0, 0]**2
s_estimate = E_P * kin / (2 * E_gap**2)
assert abs(s_weight / s_estimate - 1) < 0.03   # next order is 3 s_weight
s_ratio = s_weight * A_s / A_h

bond = a_lat * np.sqrt(3) / 4
dirs = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 3**.5
assert np.allclose(sum(3 * np.outer(v, v) - np.eye(3) for v in dirs), 0)
half_moment = project([(J[2] + np.kron(np.eye(3), S[2])) / 2], HH)[0][0, 0].real
neighbour = (2 * half_moment / (bond * 1e-9 / a0)**3
             / (N_hh[2][0, 0].real * inv_r3))


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print("ANGULAR FACTORS (units of <r^-3>)")
show("heavy hole, orbital part", orbital_part[2][0, 0].real)
show("heavy hole, dipolar part", dipolar_part[2][0, 0].real)
show("heavy hole, total longitudinal", N_hh[2][0, 0].real)
show("heavy hole, largest transverse element", transverse_hh, fmt=".1e")
show("light hole, transverse element", light_flip)
show("pure d state, longitudinal", N_d[2][0, 0].real)
show("pure d state, transverse magnitude", abs(N_d[0][0, 1]))
print("SMEARED NUCLEUS (hydrogen 1s and 2p)")
show("1s contact factor, smearing 1e-4 a0", contact_s, "a0^-3")
show("1s contact factor, point limit", contact_s_limit, "a0^-3")
show("2p contact / <r^-3>, smearing 1e-2 a0", contact_p[0], fmt=".2e")
show("2p contact / <r^-3>, smearing 1e-3 a0", contact_p[1], fmt=".2e")
print("DOT INPUTS (round model values)")
show("nuclear spin", spin_I, fmt=".1f")
show("nuclear moment", moment, "nuclear magnetons", ".1f")
show("<r^-3>", inv_r3, "a0^-3", ".1f")
show("site weight", site_weight, fmt=".1f")
show("lattice constant", a_lat, "nm", ".2f")
show("lateral length l in exp(-r^2/(2 l^2))", l_dot, "nm", ".1f")
show("height (cosine envelope)", height, "nm", ".1f")
show("heavy-light splitting before mixing", delta, "meV", ".1f")
show("heavy-light mixing energy", mixing, "meV", ".1f")
show("band gap", E_gap, "eV", ".1f")
show("Kane energy E_P", E_P, "eV", ".1f")
show("s-band contact constant per nucleus", A_s, "micro-eV", ".1f")
show("assumed d weight", d_weight, fmt=".2f")
show("temperature", temperature, "K", ".1f")
print("DOT RESULTS")
show("C <r^-3>", C_r3, "micro-eV")
show("hole coupling constant A_h", A_h, "micro-eV")
show("cell volume v0", v0, "nm^3", ".5f")
show("integral of |F|^4", int_F4, "nm^-3", ".3e")
show("effective number of nuclei 2/(v0 int|F|^4)", n_eff, fmt=".0f")
show("splitting, fully polarized nuclei", max_split, "micro-eV", ".3f")
show("rms random splitting, formula", rms_split, "micro-eV", ".5f")
show("rms random splitting, lattice sum", rms_lattice, "micro-eV", ".5f")
show("T2*", T2, "ns", ".1f")
show("exact coherence at T2*", coherence)
show("largest single-nucleus coupling / kT", a_n.max() / (kT * 1e3), fmt=".1e")
print("NEGLECTED EFFECTS")
show("light-hole amplitude beta", beta)
show("mixed hole, factor along x", factors[0])
show("mixed hole, factor along y", factors[1])
show("mixed hole, factor along z", factors[2])
show("thermal light/heavy occupation ratio", light_thermal, fmt=".1e")
show("with d weight (radial factor as for p), longitudinal factor", d_long)
show("with d weight (radial factor as for p), transverse factor", d_trans)
show("s-band weight from lateral confinement", s_weight, fmt=".5f")
show("s-band contact / A_h, dot average", s_ratio)
show("one neighbour's largest field / on-site", neighbour)
print("success")
```

Output:

```
ANGULAR FACTORS (units of <r^-3>)
heavy hole, orbital part: 1.0000
heavy hole, dipolar part: -0.2000
heavy hole, total longitudinal: 0.8000
heavy hole, largest transverse element: 4.9e-16
light hole, transverse element: 0.5333
pure d state, longitudinal: -0.8571
pure d state, transverse magnitude: 0.4286
SMEARED NUCLEUS (hydrogen 1s and 2p)
1s contact factor, smearing 1e-4 a0: 2.6656 a0^-3
1s contact factor, point limit: 2.6667 a0^-3
2p contact / <r^-3>, smearing 1e-2 a0: 6.83e-04
2p contact / <r^-3>, smearing 1e-3 a0: 1.14e-05
DOT INPUTS (round model values)
nuclear spin: 1.5
nuclear moment: 2.0 nuclear magnetons
<r^-3>: 5.0 a0^-3
site weight: 0.5
lattice constant: 0.56 nm
lateral length l in exp(-r^2/(2 l^2)): 8.0 nm
height (cosine envelope): 5.0 nm
heavy-light splitting before mixing: 20.0 meV
heavy-light mixing energy: 2.0 meV
band gap: 1.5 eV
Kane energy E_P: 25.0 eV
s-band contact constant per nucleus: 45.0 micro-eV
assumed d weight: 0.10
temperature: 4.0 K
DOT RESULTS
C <r^-3>: 2.6306 micro-eV
hole coupling constant A_h: 2.1045 micro-eV
cell volume v0: 0.04390 nm^3
integral of |F|^4: 7.460e-04 nm^-3
effective number of nuclei 2/(v0 int|F|^4): 61061
splitting, fully polarized nuclei: 6.313 micro-eV
rms random splitting, formula: 0.01904 micro-eV
rms random splitting, lattice sum: 0.01904 micro-eV
T2*: 48.9 ns
exact coherence at T2*: 0.3679
largest single-nucleus coupling / kT: 5.3e-07
NEGLECTED EFFECTS
light-hole amplitude beta: -0.0990
mixed hole, factor along x: 0.0854
mixed hole, factor along y: 0.0958
mixed hole, factor along z: 0.7896
thermal light/heavy occupation ratio: 2.0e-26
with d weight (radial factor as for p), longitudinal factor: 0.6343
with d weight (radial factor as for p), transverse factor: 0.0429
s-band weight from lateral confinement: 0.00327
s-band contact / A_h, dot average: 0.0700
one neighbour's largest field / on-site: 0.0052
success
```
